**Finite-element Hall plate: conservation, reciprocity and an independent stream-function solution**

The program computes the terminal matrix G, defined by I = G V with currents counted into the plate, for a conductivity with antisymmetric part set by β = qτB/m. It asserts that the rows and columns of G sum to zero and that G(B)ᵀ = G(−B) on a nonuniform plate with a hole, and that reciprocity fails when a fixed magnet is not reversed. It also asserts agreement with the force-balance tensor, the square-plate resistance ρ0√(1+β²), the predicted corner exponents and the signed Hall resistance of a long bar. A distorted cross is solved both for the potential and for the stream function, with contacts and insulated edges exchanged; the two Hall-plate resistances are 730.390 and 730.456 Ω on the finest mesh. Exchanging the current and voltage pairs separates a Hall part of about 598 Ω from an offset of about 132 Ω at 0.5 T; further printed digits are affected by mesh error. The last lines estimate neglected effects for a GaAs/AlGaAs electron layer; among those affecting the Hall reading of an ungated plate, the energy dependence of the relaxation time is the largest one sized, at about 9 % for the trial law used and a single occupied subband.

## Numerical check

```python
"""Finite-element Hall plate with an antisymmetric conductivity component.

Result under test: for a plate with equipotential contacts and insulated edges,
the terminal matrix G (currents into plate = G @ contact potentials) conserves
current and obeys G(B).T = G(-B).  Its values are checked by an independent
stream-function problem in which contacts and insulated edges change places.

beta   = q tau B / m, signed (negative for electrons when B > 0)
sigma  = s0/(1+beta^2) [[1, beta], [-beta, 1]], s0 = zero-field sheet conductance
R(i,j,k,l) = (V_k - V_l)/I for current I entering at i and leaving at j
Contacts of the cross, counterclockwise: E, N, W, S = 0, 1, 2, 3.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy import constants as const

E, N, W, S = 0, 1, 2, 3
QUARTER_TURN = np.array([[0.0, -1.0], [1.0, 0.0]])


def conductivity(s0, beta):
    beta = np.asarray(beta, float)
    one = np.ones_like(beta)
    shape = np.stack([np.stack([one, beta], -1), np.stack([-beta, one], -1)], -2)
    return shape * np.asarray(s0 / (1 + beta**2))[..., None, None]


def build_mesh(mask, n, power=1.0, warp=None):
    """Unit blocks selected by mask[y, x], n cells per block side, graded to block edges."""
    mask = np.asarray(mask, bool)
    u = np.arange(n) / n
    s = u**power / (u**power + (1 - u)**power)
    lines = [np.append(np.concatenate([k + s for k in range(m)]), float(m))
             for m in mask.shape]
    y, x = lines
    gx, gy = np.meshgrid(x, y)
    j, i = np.nonzero(np.kron(mask.astype(int), np.ones((n, n), int)))
    a = j * len(x) + i
    b, c, d = a + 1, a + len(x) + 1, a + len(x)
    tri = np.concatenate([np.c_[a, b, c], np.c_[a, c, d]])
    used, inverse = np.unique(tri.ravel(), return_inverse=True)
    grid = np.c_[gx.ravel(), gy.ravel()][used]
    points = grid.copy() if warp is None else warp(grid)
    return grid, points, inverse.reshape(-1, 3)


def warp(g):
    x, y = g.T
    return np.c_[x + 0.10 * y + 0.08 * np.sin(2 * y), y + 0.10 * np.sin(1.5 * x)]


def gradients(points, tri):
    p = points[tri]
    edge = p[:, [2, 0, 1]] - p[:, [1, 2, 0]]
    a, b = p[:, 1] - p[:, 0], p[:, 2] - p[:, 0]
    twice = a[:, 0] * b[:, 1] - a[:, 1] * b[:, 0]
    assert twice.min() > 0
    grad = np.stack([-edge[..., 1], edge[..., 0]], -1) / twice[:, None, None]
    return grad, twice / 2


def stiffness(points, tri, sigma):
    grad, area = gradients(points, tri)
    sigma = np.broadcast_to(sigma, (len(tri), 2, 2))
    local = (grad @ sigma @ np.swapaxes(grad, 1, 2)) * area[:, None, None]
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    return sp.csr_matrix((local.ravel(), (rows, cols)), shape=(len(points),) * 2)


def terminals(points, tri, sigma, contacts):
    """Terminal matrix G and the potential fields for unit voltage on each contact."""
    K = stiffness(points, tri, sigma)
    mark = np.zeros((len(points), len(contacts)))
    for k, nodes in enumerate(contacts):
        mark[nodes, k] = 1.0
    free = np.nonzero(mark.sum(1) == 0)[0]
    field = mark.copy()
    lu = splu(K[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.1)
    field[free] = lu.solve(-(K @ mark)[free])
    return mark.T @ (K @ field), field


def voltages(G, i, j):
    current = np.zeros(len(G))
    current[i], current[j] = 1.0, -1.0
    return np.append(np.linalg.solve(G[:-1, :-1], current[:-1]), 0.0)


def resistance(G, i, j, k, l):
    v = voltages(G, i, j)
    return v[k] - v[l]


def cross_contacts(g):
    x, y = g.T
    return [np.nonzero(c)[0] for c in (x == 3, y == 3, x == 0, y == 0)]


def cross_gaps(g):
    x, y = g.T
    sides = ((x >= 2) & (y >= 2), (x <= 1) & (y >= 2),
             (x <= 1) & (y <= 1), (x >= 2) & (y <= 1))
    return [np.nonzero(c)[0] for c in sides]


def stream_matrix(grid, points, tri, sigma):
    dual = QUARTER_TURN.T @ np.linalg.inv(sigma) @ QUARTER_TURN
    return terminals(points, tri, dual, cross_gaps(grid))[0]


def stream_resistance(D, i, j, k, l):
    current = np.zeros(4)
    current[i], current[j] = 1.0, -1.0
    psi = -np.cumsum(current)
    v = np.append(0.0, np.cumsum((D @ psi)[:3]))
    return v[k] - v[l]


def element_current(points, tri, sigma, phi):
    grad, area = gradients(points, tri)
    slope = np.einsum("eia,ei->ea", grad, phi[tri])
    sigma = np.broadcast_to(sigma, (len(tri), 2, 2))
    return -np.einsum("eab,eb->ea", sigma, slope), area


def line_flux(grid, points, tri, J, x_line):
    """Current towards +x through a mesh line, from elements on its left and right."""
    on = grid[tri, 0] == x_line
    pick = on.sum(1) == 2
    t = tri[pick]
    ends = t[on[pick]].reshape(-1, 2)
    low = np.where(grid[ends[:, 0], 1] < grid[ends[:, 1], 1], ends[:, 0], ends[:, 1])
    high = ends.sum(1) - low
    d = points[high] - points[low]
    flux = J[pick, 0] * d[:, 1] - J[pick, 1] * d[:, 0]
    left = grid[t, 0].mean(1) < x_line
    return flux[left].sum(), flux[~left].sum()


# ---------------- example parameters (rough typical GaAs electron layer) -------------
q_e, k_B, hbar = const.e, const.k, const.hbar
ns, mobility, B, T = 5e15, 0.8, 0.5, 300.0       # m^-2, m^2/Vs, T, K
I, width, mass = 5e-6, 20e-6, 0.067 * const.m_e  # A, m, kg
s0 = ns * q_e * mobility
rho0 = 1 / s0
beta = -mobility * B
hall_full = B / (ns * q_e)
tau = mobility * mass / q_e
print(f"density {ns/1e4:.2e} cm^-2, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"B {B:.2f} T, T {T:.0f} K, current {I*1e6:.1f} uA, arm {width*1e6:.0f} um")
print(f"beta {beta:.3f}, Hall angle {np.degrees(np.arctan(beta)):.2f} deg")
print(f"zero-field sheet resistance {rho0:.2f} ohm")
print(f"B/(n e) {hall_full:.2f} ohm")

# ---------------- conductivity tensor from the force balance -------------------------
q = -q_e
drag = mass / tau * np.eye(2) - q * B * np.array([[0.0, 1.0], [-1.0, 0.0]])
drude = ns * q * np.linalg.solve(drag, q * np.eye(2))
tensor_error = np.abs(drude - conductivity(s0, beta)).max() / s0
assert tensor_error < 1e-12
print(f"tensor against force balance: relative error {tensor_error:.1e}")

# ---------------- square plate: closed form, convergence and corner exponents --------
square_values = []
for n in (16, 32, 64):
    g, p, t = build_mesh([[1]], n)
    ends = [np.nonzero(g[:, 0] == v)[0] for v in (0, 1)]
    G, _ = terminals(p, t, conductivity(1.0, 1.0), ends)
    square_values.append(1 / G[0, 0])
square_errors = np.abs(np.array(square_values) - np.sqrt(2))
rate = np.log2(square_errors[1] / square_errors[2])
assert square_errors[-1] < 5e-3 and 1.3 < rate < 2.5
print(f"square, beta=1: R/rho0 {square_values[-1]:.6f}, exact {np.sqrt(2):.6f}")
print(f"square: observed convergence order {rate:.2f}")

g, p, t = build_mesh([[1]], 48, power=3)
ends = [np.nonzero(g[:, 0] == v)[0] for v in (0, 1)]
_, field = terminals(p, t, conductivity(1.0, 1.0), ends)
exponents = []
for edge in (0, 1):
    near = (g[:, 1] == edge) & (g[:, 0] > 1e-3) & (g[:, 0] < 2e-2)
    exponents.append(np.polyfit(np.log(g[near, 0]), np.log(field[near, 1]), 1)[0])
exponents.sort()
theta = np.arctan(1.0)
predicted = [(np.pi / 2 - theta) / (np.pi / 2), (np.pi / 2 + theta) / (np.pi / 2)]
assert np.allclose(exponents, predicted, atol=0.03)
print(f"corner exponents fitted {exponents[0]:.3f}, {exponents[1]:.3f}")
print(f"corner exponents predicted {predicted[0]:.3f}, {predicted[1]:.3f}")

# ---------------- long bar: size and sign of the Hall voltage ------------------------
g, p, t = build_mesh([[1] * 6], 12)
ends = [np.nonzero(g[:, 0] == v)[0] for v in (0, 6)]
G, field = terminals(p, t, conductivity(s0, beta), ends)
phi = field @ voltages(G, 0, 1)
bottom = np.nonzero((g[:, 0] == 3) & (g[:, 1] == 0))[0][0]
top = np.nonzero((g[:, 0] == 3) & (g[:, 1] == 1))[0][0]
bar_hall = phi[bottom] - phi[top]
assert abs(bar_hall / (B / (ns * q)) - 1) < 1e-3
print(f"long bar: (V_bottom-V_top)/I {bar_hall:.3f} ohm, B/(nq) {B/(ns*q):.3f} ohm")

# ---------------- plate with a hole: structure, reciprocity and its failure ----------
g, p, t = build_mesh([[1, 1, 1], [1, 0, 1], [1, 1, 1]], 12, 2, warp)
x, y = g.T
mid_x, mid_y = (x >= 1) & (x <= 2), (y >= 1) & (y <= 2)
pads = [np.nonzero(c)[0] for c in ((x == 3) & mid_y, (y == 3) & mid_x,
                                   (x == 0) & mid_y, (y == 0) & mid_x)]
uniform = conductivity(1.0, 0.4)
K = stiffness(p, t, uniform)
anti = ((K - K.T) / 2).tocoo()
strong = np.abs(anti.data) > 1e-10
pairs = np.sort(np.concatenate([t[:, [0, 1]], t[:, [1, 2]], t[:, [2, 0]]]), axis=1)
edges, count = np.unique(pairs, axis=0, return_counts=True)
hall_edges = np.unique(np.sort(np.c_[anti.row, anti.col][strong], axis=1), axis=0)
assert np.array_equal(hall_edges, edges[count == 1])
assert np.allclose(np.abs(anti.data[strong]), abs(uniform[0, 1]) / 2)
print(f"uniform film: Hall couplings on {len(hall_edges)} of {len(edges)} mesh edges")

centre = p[t].mean(1)
sheet = 1 + 0.4 * np.cos(centre[:, 1])
applied = 0.4 + 0.2 * np.sin(centre[:, 0])
magnet = 0.3 * centre[:, 0] / 3
G_plus = terminals(p, t, conductivity(sheet, applied + magnet), pads)[0]
G_minus = terminals(p, t, conductivity(sheet, -applied - magnet), pads)[0]
G_partial = terminals(p, t, conductivity(sheet, -applied + magnet), pads)[0]
scale = np.abs(G_plus).max()
sum_defect = max(np.abs(G_plus.sum(0)).max(), np.abs(G_plus.sum(1)).max()) / scale
reciprocal_defect = np.abs(G_plus.T - G_minus).max() / scale
same_field_defect = np.abs(G_plus.T - G_plus).max() / scale
partial_defect = np.abs(G_plus.T - G_partial).max() / scale
assert sum_defect < 1e-10 and reciprocal_defect < 1e-10
assert same_field_defect > 1e-2 and partial_defect > 1e-3
print(f"holed plate: relative current-sum defect {sum_defect:.1e}")
print(f"holed plate: reciprocity defect, field reversed {reciprocal_defect:.1e}")
print(f"holed plate: defect, field not reversed {same_field_defect:.3f}")
print(f"holed plate: defect, fixed magnet not reversed {partial_defect:.3f}")

# ---------------- distorted cross by two independent roads ---------------------------
cross = [[0, 1, 0], [1, 1, 1], [0, 1, 0]]
sigma = conductivity(s0, beta)
direct, stream, two_direct, two_stream, cut_errors = [], [], [], [], []
print("cross: cells per arm, R(WE,NS) potential road, stream road [ohm]")
for n in (16, 32, 64):
    g, p, t = build_mesh(cross, n, 2, warp)
    G, field = terminals(p, t, sigma, cross_contacts(g))
    D = stream_matrix(g, p, t, sigma)
    direct.append(resistance(G, W, E, N, S))
    stream.append(stream_resistance(D, W, E, N, S))
    two_direct.append(resistance(G, W, E, W, E))
    two_stream.append(stream_resistance(D, W, E, W, E))
    v = voltages(G, W, E)
    phi = field @ v
    J, area = element_current(p, t, sigma, phi)
    cut_errors.append(np.abs(np.array(line_flux(g, p, t, J, 2.5)) - 1).max())
    print(f"  {n:3d}  {direct[-1]:.3f}  {stream[-1]:.3f}")
    if n == 32:
        medium = (g, p, t)
assert abs(direct[-1] - stream[-1]) < 2e-3 * rho0
assert abs(two_direct[-1] / two_stream[-1] - 1) < 2e-3
assert abs(two_direct[-1] - two_stream[-1]) < abs(two_direct[0] - two_stream[0]) / 4
print(f"two-terminal R(WE,WE): {two_direct[-1]:.2f} and {two_stream[-1]:.2f} ohm")

assert cut_errors[-1] < 2e-2 and cut_errors[-1] < 0.6 * cut_errors[0]
contact_flux = line_flux(g, p, t, J, 3.0)[0]
nodal_sum = abs((G @ v).sum())
assert nodal_sum < 1e-9
print(f"interior cut, one-sided flux error: {cut_errors[0]:.1e} -> {cut_errors[-1]:.1e}")
print(f"contact E, direct flux error {abs(contact_flux-1):.1e}; nodal sum {nodal_sum:.1e}")
joule = rho0 * np.sum(area * np.sum(J**2, axis=1))
assert abs(joule / (v[W] - v[E]) - 1) < 1e-9
print(f"Joule heat / terminal power - 1: {joule/(v[W]-v[E])-1:.1e}")

G_reversed = terminals(p, t, conductivity(s0, -beta), cross_contacts(g))[0]
G_zero = terminals(p, t, conductivity(s0, 0.0), cross_contacts(g))[0]
D_reversed = stream_matrix(g, p, t, conductivity(s0, -beta))
R_plus, R_minus = direct[-1], resistance(G_reversed, W, E, N, S)
R_swapped = resistance(G, N, S, W, E)
assert abs(R_swapped - R_minus) < 1e-8 * rho0
assert abs(stream_resistance(D_reversed, N, S, W, E) - R_plus) < 2e-3 * rho0
R_odd = (R_plus - R_swapped) / 2
R_even = (R_plus + R_swapped) / 2
print(f"R(WE,NS) at -B {R_minus:.4f} ohm; R(NS,WE) at +B {R_swapped:.4f} ohm")
print(f"Hall part {R_odd:.3f} ohm, offset part {R_even:.3f} ohm")
print(f"offset at B=0 {resistance(G_zero, W, E, N, S):.3f} ohm")
print(f"geometry factor {R_odd/hall_full:.4f}, Hall voltage {R_odd*I*1e3:.4f} mV")

# nonuniform and anisotropic film, again by both roads
g, p, t = medium
centre = p[t].mean(1)
mixed = conductivity(1 + 0.4 * np.cos(centre[:, 1]), 0.4 + 0.3 * np.sin(centre[:, 0]))
mixed = mixed + np.diag([0.3, 0.0])
G_mixed = terminals(p, t, mixed, cross_contacts(g))[0]
D_mixed = stream_matrix(g, p, t, mixed)
mixed_pair = (resistance(G_mixed, W, E, N, S), stream_resistance(D_mixed, W, E, N, S))
assert abs(mixed_pair[0] - mixed_pair[1]) < 1e-2
print(f"nonuniform anisotropic film: {mixed_pair[0]:.5f}, {mixed_pair[1]:.5f} (unit ohm)")

# ---------------- size of neglected effects ------------------------------------------
level_density = mass * k_B * T / (np.pi * hbar**2)
eta = np.log(np.expm1(ns / level_density))


def thermal_mean(f):
    def weight(z):
        return z / (4 * np.cosh((z - eta) / 2)**2)
    return quad(lambda z: f(z) * weight(z), 0, 60)[0] / quad(weight, 0, 60)[0]


mean_root = thermal_mean(np.sqrt)
b = abs(beta)
sxx = thermal_mean(lambda z: (np.sqrt(z)/mean_root) / (1 + b**2 * z/mean_root**2))
sxy = thermal_mean(lambda z: b * (z/mean_root**2) / (1 + b**2 * z/mean_root**2))
hall_factor = sxy / (sxx**2 + sxy**2) / b
magneto = sxx / (sxx**2 + sxy**2) - 1
print(f"Fermi level above band edge {eta:.3f} kT")
print(f"if tau ~ sqrt(energy): Hall factor {hall_factor:.3f}, rho_xx +{magneto*100:.2f} %")

drift_field = I * rho0 / width
energy_time = 1e-12                     # s, rough energy relaxation time
heating = q_e * mobility * drift_field**2 * energy_time / k_B
print(f"mean field {drift_field/100:.2f} V/cm; over rough 3 kV/cm: {drift_field/3e5:.1e}")
print(f"electron heating (rough 1 ps energy relaxation) {heating:.1e} K")
power = I**2 * two_direct[-1]
print(f"lattice heating (rough 45 W/mK, 30 um disc) {power/(4*45*30e-6):.1e} K")
path = np.sqrt(2 * k_B * T / mass) * tau
print(f"mean free path {path*1e6:.3f} um; Landau spacing/kT {hbar*q_e*B/mass/(k_B*T):.4f}")
contact_R = 0.5e-3 / width              # rough 0.5 ohm mm
print(f"contact resistance (rough 0.5 ohm mm) {contact_R:.1f} ohm per contact")
gate_shift = 12.9 * const.epsilon_0 / 50e-9 * I * two_direct[-1] / q_e / ns
print(f"density change if a gate lay 50 nm away (geometric capacitance only) {gate_shift*100:.2f} %")

hall_T = []
for temperature in (300.0, 400.0):
    factor = (300.0 / temperature)**2   # rough mobility law
    G_T = terminals(p, t, conductivity(s0 * factor, beta * factor), cross_contacts(g))[0]
    hall_T.append((resistance(G_T, W, E, N, S) - resistance(G_T, N, S, W, E)) / 2)
print(f"Hall part, 300 to 400 K (mobility ~ T^-2): {100*(hall_T[1]/hall_T[0]-1):.3f} %")
print("every check passed")
```

Output:

```
density 5.00e+11 cm^-2, mobility 8000 cm2/Vs
B 0.50 T, T 300 K, current 5.0 uA, arm 20 um
beta -0.400, Hall angle -21.80 deg
zero-field sheet resistance 1560.38 ohm
B/(n e) 624.15 ohm
tensor against force balance: relative error 8.5e-17
square, beta=1: R/rho0 1.414613, exact 1.414214
square: observed convergence order 1.83
corner exponents fitted 0.506, 1.522
corner exponents predicted 0.500, 1.500
long bar: (V_bottom-V_top)/I -624.069 ohm, B/(nq) -624.151 ohm
uniform film: Hall couplings on 192 of 3552 mesh edges
holed plate: relative current-sum defect 3.4e-14
holed plate: reciprocity defect, field reversed 2.9e-14
holed plate: defect, field not reversed 0.192
holed plate: defect, fixed magnet not reversed 0.138
cross: cells per arm, R(WE,NS) potential road, stream road [ohm]
   16  729.931  730.981
   32  730.297  730.561
   64  730.390  730.456
two-terminal R(WE,WE): 4406.66 and 4407.37 ohm
interior cut, one-sided flux error: 2.2e-02 -> 4.7e-03
contact E, direct flux error 2.4e-02; nodal sum 1.2e-13
Joule heat / terminal power - 1: 7.7e-14
R(WE,NS) at -B -465.6164 ohm; R(NS,WE) at +B -465.6164 ohm
Hall part 598.003 ohm, offset part 132.387 ohm
offset at B=0 132.331 ohm
geometry factor 0.9581, Hall voltage 2.9900 mV
nonuniform anisotropic film: -0.39231, -0.39205 (unit ohm)
Fermi level above band edge -0.004 kT
if tau ~ sqrt(energy): Hall factor 1.087, rho_xx +1.31 %
mean field 3.90 V/cm; over rough 3 kV/cm: 1.3e-03
electron heating (rough 1 ps energy relaxation) 1.4e-03 K
lattice heating (rough 45 W/mK, 30 um disc) 2.0e-05 K
mean free path 0.112 um; Landau spacing/kT 0.0334
contact resistance (rough 0.5 ohm mm) 25.0 ohm per contact
density change if a gate lay 50 nm away (geometric capacitance only) 6.28 %
Hall part, 300 to 400 K (mobility ~ T^-2): -0.147 %
every check passed
```
